# Thinning a Schottky barrier with a donor sheet near the metal: a program that tests the result

```python
"""
Result under test: a donor sheet at distance d from a metal lowers a barrier phi
linearly to the Fermi level at the sheet when its density is N = eps*phi/(e^2*d)
(phi as an energy). The WKB factor at the Fermi level is then
P = exp(-(4/3)*kappa*d), with kappa = sqrt(2*m*phi)/hbar.
Internal units: nm, eV, V; densities in nm^-2 or nm^-3; masses in electron masses.
Energies are measured from the Fermi level.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit

# Inputs: silicon values and metal energies are rough typical choices
phi, d, mass = 0.6, 2.0, 0.2
eps_r, gap, temperature, mass_dos = 11.7, 1.12, 300.0, 1.08
mass_light, mass_heavy = 0.19, 0.92
breakdown_field = 0.03                       # V/nm, rough bulk value

hb2 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m0), eV nm^2
eps_e = eps_r * sc.epsilon_0 / sc.e * 1e-9         # eps/e, 1/(V nm)
coul = 1 / (4 * np.pi * eps_e)                     # e/(4 pi eps), V nm
kT = sc.k * temperature / sc.e

# Main result
field = phi / d
N = eps_e * field
kappa = np.sqrt(mass * phi / hb2)
exponent = 4 * kappa * d / 3
P = np.exp(-exponent)
assert abs(N * 10 - 1.9) < 0.05
assert abs(P - 0.009) < 0.0005


# Electrostatics from individual donors and their images in the metal
def donor_potential(r, x):
    a = np.hypot(r, d - x)
    b = np.hypot(r, d + x)
    return coul * 4 * x * d / (a * b * (a + b))


for x in (0.5, 1.0, 1.7, 2.5, 4.0):
    drop = quad(lambda r: 2 * np.pi * r * N * donor_potential(r, x),
                0, np.inf, limit=200)[0]
    assert abs(drop - field * min(x, d)) < 1e-5


# WKB exponent from its definition
def wkb_energy(E):
    return np.exp(-exponent * max(1 - E / phi, 0.0)**1.5)


for E in (0.0, kT, 0.2):
    end = d * (1 - E / phi)
    action = 2 * quad(lambda x: np.sqrt(
        mass * max(phi * (1 - x / d) - E, 0) / hb2), 0, end)[0]
    assert abs(np.exp(-action) / wkb_energy(E) - 1) < 1e-6


# Full transmission by thin slices; psi and psi'/m are continuous
def transmission(E, width, metal_energy, slices=2000):
    k_out = np.sqrt(mass * E / hb2)
    psi, chi = 1.0 + 0j, 1j * k_out / mass
    h = width / slices
    for j in range(slices - 1, -1, -1):
        V = phi * (1 - (j + 0.5) / slices)
        q = np.sqrt(complex(mass * (E - V) / hb2, 1e-30))
        c, s = np.cos(q * h), np.sin(q * h)
        psi, chi = psi * c - mass * chi * s / q, chi * c + q * psi * s / mass
    k_in = np.sqrt((metal_energy + E) / hb2)
    incident = (psi + chi / (1j * k_in)) / 2
    return k_out / mass / (k_in * abs(incident)**2)


T5 = transmission(kT, d, 5.0)
T1 = transmission(kT, d, 1.0)
assert abs(transmission(kT, d, 5.0, 4000) / T5 - 1) < 1e-4
E_test = 0.1
slope = -np.log(transmission(E_test, 36.0, 5.0, 4000)
                / transmission(E_test, 12.0, 5.0, 4000)) / 24
slope_wkb = 4 * kappa / 3 * (1 - E_test / phi)**1.5
assert abs(slope / slope_wkb - 1) < 0.01    # finite-thickness prefactor
root_ratio = transmission(4e-6, d, 5.0) / transmission(1e-6, d, 5.0)
assert abs(root_ratio - 2) < 0.02

# Image force and two-band dispersion. The two-band form here uses the indirect
# gap. In silicon's light valleys the gap at fixed parallel wave vector is several
# eV, so the real band enhancement is much smaller than this form gives.
ci = coul / 4
lowering = np.sqrt(field * coul)
x_peak = np.sqrt(ci / field)
xs = np.linspace(0.02, d, 200001)
assert abs(np.max(phi - field * xs - ci / xs) - (phi - lowering)) < 1e-6


def barrier_factor(image, two_band):
    strength = ci if image else 0.0
    root = np.sqrt(phi**2 - 4 * field * strength)
    left, right = (phi - root) / (2 * field), (phi + root) / (2 * field)

    def decay(x):
        V = phi - field * x - (strength / x if image else 0.0)
        V = max(V, 0.0)
        return np.sqrt(mass * V * (1 - V / gap if two_band else 1) / hb2)
    return np.exp(-2 * quad(decay, left, right, limit=200)[0])


P_image = barrier_factor(True, False)
P_band = barrier_factor(False, True)
P_both = barrier_factor(True, True)
assert P < P_image < P_both and P < P_band < P_both

# Mass and temperature
P_light = np.exp(-exponent * np.sqrt(mass_light / mass))
P_heavy = np.exp(-exponent * np.sqrt(mass_heavy / mass))
top = quad(lambda E: wkb_energy(E) * expit(-E / kT), 0, phi)[0]
P_thermal = top / quad(lambda E: expit(-E / kT), 0, phi)[0]

# Classical estimates without quantum confinement: bulk donors, with the bulk
# taken as neutral right behind the sheet, or electrons gathered behind the sheet
Nc = 2 * (mass_dos * sc.m_e * sc.k * temperature
          / (2 * np.pi * sc.hbar**2))**1.5 * 1e-27


def half_integral(y):
    return 2 / np.sqrt(np.pi) * quad(
        lambda t: 2 * t * t * expit(-(t * t + y)), 0, 8)[0]


bulk = Nc * half_integral(0.0)
N_with_bulk = N - bulk * d / 2
pressure = quad(half_integral, 0, 40)[0]
assert abs(pressure - float(mp.altzeta(2.5))) < 1e-6
far_field = np.sqrt(2 * kT * Nc * pressure / eps_e)
N_extra = eps_e * far_field


# Check the far-side field by integrating Poisson's equation outward
def far_slope_squared(u_end):
    charge = quad(lambda y: half_integral(y), 0, u_end / kT)[0]
    return far_field**2 - 2 * kT * Nc * charge / eps_e


u, x, h = 0.0, 0.0, 0.02
v = far_field
while x < 3.0 - 1e-9:
    a0 = -Nc * half_integral(u / kT) / eps_e
    u_new = u + h * v + h * h * a0 / 2
    a1 = -Nc * half_integral(u_new / kT) / eps_e
    v += h * (a0 + a1) / 2
    u, x = u_new, x + h
assert abs(v**2 - far_slope_squared(u)) < 1e-3 * far_field**2

# Random donor positions: rms potential halfway to the sheet
variance = N * quad(lambda r: 2 * np.pi * r * donor_potential(r, d / 2)**2,
                    0, np.inf, limit=200)[0]
closed = N * coul**2 * 2 * np.pi * np.log(4 / 3)
assert abs(variance / closed - 1) < 1e-6
rms = np.sqrt(variance)
spacing = 1 / np.sqrt(N)
assert phi < gap

print(f"Barrier: {phi:.2f} eV; sheet distance: {d:.1f} nm")
print(f"Tunnelling mass: {mass:.2f} m0; permittivity: {eps_r:.1f}")
print(f"Field: {field * 10:.2f} MV/cm")
print(f"Sheet density: {N * 1e14:.3e} cm^-2")
print(f"Decay constant at the metal: {kappa:.4f} nm^-1")
print(f"WKB exponent: {exponent:.4f}")
print(f"WKB factor at Fermi level: {P:.5f}")
for dist in (1.0, 3.0):
    print(f"At {dist:.0f} nm: density {eps_e * phi / dist * 1e14:.3e} cm^-2, "
          f"factor {np.exp(-4 * kappa * dist / 3):.5f}")
print(f"Thermal energy at {temperature:.0f} K: {kT * 1000:.2f} meV")
print(f"WKB factor at E = kT: {wkb_energy(kT):.5f}")
print(f"Full transmission at kT, metal energy 5 eV: {T5:.5f}")
print(f"Full transmission at kT, metal energy 1 eV: {T1:.5f}")
print(f"Thick-barrier slope at {E_test:.1f} eV, full: {slope:.4f} nm^-1")
print(f"Thick-barrier slope at {E_test:.1f} eV, WKB: {slope_wkb:.4f} nm^-1")
print(f"T ratio for fourfold small exit energy: {root_ratio:.4f}")
print(f"Image-force lowering: {lowering:.3f} eV")
print(f"Position of rounded maximum: {x_peak:.3f} nm")
print(f"WKB factor with image force: {P_image:.4f}")
print(f"Silicon gap used: {gap:.2f} eV")
print(f"Two-band WKB factor, indirect gap (overestimate): {P_band:.4f}")
print(f"WKB factor with both, indirect gap (overestimate): {P_both:.4f}")
print(f"WKB factor, mass {mass_light:.2f}: {P_light:.5f}")
print(f"WKB factor, mass {mass_heavy:.2f}: {P_heavy:.2e}")
print(f"Thermally weighted WKB factor: {P_thermal:.5f}")
print(f"Density-of-states mass used: {mass_dos:.2f} m0")
print(f"Effective density of states: {Nc * 1e21:.2e} cm^-3")
print(f"Bulk density for edge at Fermi level: {bulk * 1e21:.2e} cm^-3")
print(f"Sheet density with those bulk donors: {N_with_bulk * 1e14:.2e} cm^-2")
print(f"Far-side field, light bulk: {far_field * 10:.3f} MV/cm")
print(f"Extra sheet density, light bulk: {N_extra * 1e14:.2e} cm^-2")
print(f"Donor length scale, inverse root of density: {spacing:.2f} nm")
print(f"Random-donor rms potential energy midway: {rms:.3f} eV")
print(f"Field / rough bulk breakdown field: {field / breakdown_field:.1f}")
print(f"Barrier drop / gap: {phi / gap:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Barrier: 0.60 eV; sheet distance: 2.0 nm
Tunnelling mass: 0.20 m0; permittivity: 11.7
Field: 3.00 MV/cm
Sheet density: 1.940e+13 cm^-2
Decay constant at the metal: 1.7747 nm^-1
WKB exponent: 4.7326
WKB factor at Fermi level: 0.00880
At 1 nm: density 3.879e+13 cm^-2, factor 0.09383
At 3 nm: density 1.293e+13 cm^-2, factor 0.00083
Thermal energy at 300 K: 25.85 meV
WKB factor at E = kT: 0.01191
Full transmission at kT, metal energy 5 eV: 0.02771
Full transmission at kT, metal energy 1 eV: 0.02776
Thick-barrier slope at 0.1 eV, full: 1.7976 nm^-1
Thick-barrier slope at 0.1 eV, WKB: 1.8001 nm^-1
T ratio for fourfold small exit energy: 1.9999
Image-force lowering: 0.192 eV
Position of rounded maximum: 0.320 nm
WKB factor with image force: 0.0174
Silicon gap used: 1.12 eV
Two-band WKB factor, indirect gap (overestimate): 0.0207
WKB factor with both, indirect gap (overestimate): 0.0303
WKB factor, mass 0.19: 0.00992
WKB factor, mass 0.92: 3.91e-05
Thermally weighted WKB factor: 0.01334
Density-of-states mass used: 1.08 m0
Effective density of states: 2.82e+19 cm^-3
Bulk density for edge at Fermi level: 2.16e+19 cm^-3
Sheet density with those bulk donors: 1.72e+13 cm^-2
Far-side field, light bulk: 0.442 MV/cm
Extra sheet density, light bulk: 2.86e+12 cm^-2
Donor length scale, inverse root of density: 2.27 nm
Random-donor rms potential energy midway: 0.073 eV
Field / rough bulk breakdown field: 10.0
Barrier drop / gap: 0.536
ALL CHECKS PASSED
```
